Peierls energy gain and gap of the half-filled chain

Result

A half-filled tight-binding chain with hoppings t₀(1 + x) and t₀(1 − x) in turn has a lower electronic energy than the uniform chain. At small x the gain grows as x² ln(1/x), while a harmonic elastic cost grows as x². The uniform chain is therefore unstable for every finite stiffness. For weak coupling the gap is

  gap = 16 t₀ exp[−1 − 1/(2Λ)],  Λ = 2gα²/(πKt₀).

Here g is the number of equivalent, uncoupled orbitals per site, α the change of hopping per change of bond length, and K the stiffness of a bond. The single-orbital chain has g = 1. The carbon chain at the end of this page has g = 2.


1. Premises and conventions

• The chain is a ring of N sites with N even, and N → ∞ is taken before x → 0. The mean spacing a is fixed.
• The temperature is zero, the nuclei are static and classical, and the electrons do not interact with each other.
• Each site carries g equivalent orbitals. An orbital couples to its own kind on the neighbouring sites and to nothing else. Its site energy is the zero of energy.
• Each kind of orbital holds one electron per site, counting both spins. This is half filling.
• Site n is displaced along the chain by uₙ = (−1)ⁿu. Other displacement patterns are not considered.
• The matrix element between sites n and n + 1 is −tₙ, with tₙ = t₀ − α(uₙ₊₁ − uₙ), t₀ > 0 and α > 0. A shorter bond has a larger hopping.
• All energy not contained in the hopping terms is harmonic: (K/2)(uₙ₊₁ − uₙ)² per bond, with K > 0. A term linear in uₙ₊₁ − uₙ would sum to zero around the ring.

Since uₙ₊₁ − uₙ = −2(−1)ⁿu, the hoppings are

  tₙ = t₀[1 + (−1)ⁿx],  x = 2αu/t₀.

Changing the sign of x exchanges the two kinds of bond and leaves the energy unchanged, so 0 ≤ x < 1 is enough.

There is one bond per site, so the elastic energy per site is

  (K/2)(2u)² = 2Ku² = Kt₀²x²/(2α²) = g t₀x²/(πΛ).

The last form uses the definition of Λ.


2. Bands

The unit cell has length 2a and holds one even and one odd site. Write the amplitude as A exp(ikna) on even sites and B exp(ikna) on odd sites. An even site has hopping t₀(1 + x) to its right and t₀(1 − x) to its left. For an odd site the two are exchanged. The Schrödinger equation becomes

  εA = −2t₀(cos ka + i x sin ka) B
  εB = −2t₀(cos ka − i x sin ka) A.

Multiplying the two equations gives

  ε±(k) = ±2t₀ √(cos²ka + x² sin²ka),  −π/2 < ka ≤ π/2.

The expression under the root equals x² + (1 − x²)cos²ka. It is smallest at ka = π/2, where it equals x². The band edges lie at ±2t₀x, so

  gap = 4t₀x.


3. Electronic energy

The reduced zone contains N/2 values of k. With two spins, the lower band holds N electrons for each kind of orbital. Half filling thus fills the lower band and leaves the upper one empty.

The values of ka are spaced by 2π/N. For N → ∞, the sum over k with two spins, divided by N, becomes (1/π)∫ d(ka) over the reduced zone. The integrand is even in k, so the electronic energy per site is

  −(4g t₀/π) F(x),  F(x) = ∫₀^{π/2} √(cos²θ + x² sin²θ) dθ.

Because cos²θ + x² sin²θ = 1 − (1 − x²)sin²θ, this is a complete elliptic integral of the second kind:

  F(x) = E(1 − x²),  E(m) = ∫₀^{π/2} √(1 − m sin²θ) dθ.

The argument m is the parameter, which is the square of the modulus. At x = 0 the integrand is cos θ, so F(0) = 1.


4. Small distortion

A Taylor series in x² fails at x = 0, because its first coefficient would contain ∫ sin²θ/cos θ dθ, which diverges at θ = π/2. The derivative at x > 0 shows what replaces it:

  F′(x) = x J(x),  J(x) = ∫₀^{π/2} sin²θ / √(cos²θ + x² sin²θ) dθ.

Substitute s = cos θ and set κ = √(1 − x²). Then sin²θ dθ turns into √(1 − s²) ds on the interval from 0 to 1, and

  J(x) = ∫₀¹ √(1 − s²) / √(x² + κ²s²) ds.

Write √(1 − s²) = 1 − [1 − √(1 − s²)] and split J = J₁ − J₂ accordingly.

First part. The integral is elementary:

  J₁ = ∫₀¹ ds/√(x² + κ²s²) = (1/κ) arsinh(κ/x) = (1/κ) ln[(1 + κ)/x].

The last step uses κ² + x² = 1. As x → 0, κ → 1 and (1/κ − 1) ln(1/x) → 0, hence J₁ = ln(2/x) + o(1). The symbol o(1) stands for a term that vanishes in the limit.

Second part. The numerator is 1 − √(1 − s²) = s²/[1 + √(1 − s²)] ≤ s², and the denominator is at least κs. The integrand is therefore at most s/κ, which stays bounded as x → 0. By dominated convergence the limit may be taken under the integral:

  J₂ → ∫₀¹ s/[1 + √(1 − s²)] ds.

With w = √(1 − s²), s ds = −w dw, and the limit is

  ∫₀¹ w/(1 + w) dw = 1 − ln 2.

Subtracting the two parts gives

  J(x) = ln(4/x) − 1 + r(x),  r(x) → 0 as x → 0.

F is continuous at x = 0, so F′ can be integrated from there. Using ∫₀ˣ y ln(4/y) dy = (x²/2) ln(4/x) + x²/4,

  F(x) = 1 + (x²/2)[ln(4/x) − 1/2] + o(x²).

The remainder is ∫₀ˣ y r(y) dy. Its size is at most x²/2 times the largest |r| on the interval, which makes it o(x²).

The electronic energy per site is thus

  −(4g t₀/π){1 + (x²/2)[ln(4/x) − 1/2]} + o(x²).


5. Instability and minimum

Adding the elastic energy gives the total energy per site

  W(x) = −(4g t₀/π)F(x) + g t₀x²/(πΛ).

Its derivative for x > 0 is

  W′(x) = (4g t₀/π) x [1/(2Λ) − J(x)].

The integrand of J decreases with x at every θ between 0 and π/2, so J itself decreases. It diverges for x → 0, and at x = 1 it equals ∫₀^{π/2} sin²θ dθ = π/4. Two consequences follow.

• For every finite K, 1/(2Λ) is finite and J exceeds it near x = 0. There W′ < 0, so a small distortion lowers the total energy.
• If Λ < 2/π, then 1/(2Λ) > π/4, and J crosses 1/(2Λ) at one point x* between 0 and 1. W falls before this point and rises after it, so x* is the minimum on 0 ≤ x ≤ 1.

The condition for the minimum is J(x*) = 1/(2Λ). With the small-x form of J it reads

  ln(4/x*) − 1 + r(x*) = 1/(2Λ).

As Λ → 0 the right side diverges, so x* → 0 and r(x*) → 0. The ratio of x* to

  x₀ = 4 exp[−1 − 1/(2Λ)]

then tends to 1. Multiplying by 4t₀ gives the weak-coupling gap:

  gap = 4t₀x₀ = 16 t₀ exp[−1 − 1/(2Λ)].

For the net energy gain, insert ln(4/x₀) = 1 + 1/(2Λ) into the small-x energy:

  W(x₀) − W(0) ≈ −(4g t₀/π)(x₀²/2)[1 + 1/(2Λ) − 1/2 − 1/(2Λ)] = −g t₀x₀²/π.

The terms in 1/(2Λ) cancel, which leaves a net gain smaller than the electronic gain. In terms of the gap, the net gain per site is g·gap²/(16πt₀).


6. Illustration: from cumulene to polyyne

Consider a long, straight ring-closed model of a carbon chain, with curvature ignored. Equal bonds (x = 0) are the cumulene form, and alternating bonds (x > 0) are the polyyne form.

Two of the four valence electrons of each atom are assigned to σ bonds along the axis, and the energy of these bonds is part of the harmonic term. The other two occupy the two p orbitals perpendicular to the axis. A mirror plane containing the axis and one of these orbitals leaves that orbital unchanged and reverses the other, so the two kinds do not mix. A quarter turn about the axis exchanges them, so they have the same hopping. Displacements along the axis preserve both symmetries. Each kind is half filled, and g = 2.

The model parameters are assumed round values: t₀ = 3 eV, α = 6 eV/Å and K = 70 eV/Å². They give

  Λ = 2gα²/(πKt₀) = 0.218,

which lies below 2/π, so the minimum x* exists. The weak-coupling formulas give:

  relative hopping change x₀ = 0.149
  gap 4t₀x₀ = 1.79 eV
  displacement u = t₀x₀/(2α) = 0.0372 Å
  long bond minus short bond, 4u = 0.149 Å
  net energy gain g t₀x₀²/π = 42.3 meV per atom

Solving J(x*) = 1/(2Λ) numerically, without the small-x expansion, gives x* = 0.154 and a gap of 1.85 eV. The weak-coupling value is lower, and x* exceeds x₀ by 3.6 percent. The net energy gain at x* is 44.0 meV per atom.

The factor g sits in the exponent. With the same t₀, α and K but one orbital per atom, the weak-coupling formula would give a gap of 0.181 eV. Both p orbitals gain energy from the same distortion, while the elastic cost is paid once. In this model the polyyne form is therefore lower in energy than the cumulene form, with a gap of 1.85 eV at the minimum.